# Spin-orbit curves for a 2P atom near a closed-shell atom: a program that tests the result

```python
"""
Result under test: a 2P atom with one electron or one hole in its p shell,
near a closed-shell (1S) atom, has the levels
  E(3/2) = V_Pi + a/2
  E(+/-) = (V_Sigma + V_Pi)/2 - a/4 +/- S/2
  S      = sqrt((V_Sigma - V_Pi + a/2)^2 + 2 a^2)
V_Sigma, V_Pi : spin-free energies;  a : constant in the operator a l.s
delta = V_Sigma - V_Pi;  Omega : projection of l + s on the axis.
With separate constants, a_par multiplies l_z s_z and a_perp multiplies
l_x s_x + l_y s_y.  Energies in cm^-1, distances in angstrom.
The reference side diagonalizes the full six-state Hamiltonian.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

# ---- derived closed forms -------------------------------------------------


def closed_form(v_sigma, v_pi, a_par, a_perp=None):
    """Return E_minus, E_plus, E_three_halves, Sigma weights of minus, plus."""
    if a_perp is None:
        a_perp = a_par
    shifted = v_sigma - v_pi + a_par / 2
    gap = np.sqrt(shifted**2 + 2 * a_perp**2)
    centre = (v_sigma + v_pi) / 2 - a_par / 4
    w_plus = 0.5 * (1 + shifted / gap)
    return (centre - gap / 2, centre + gap / 2, v_pi + a_par / 2,
            1 - w_plus, w_plus)


# ---- six-state Hamiltonian from the definition of l and s -----------------
xyz = sp.symbols("x y z", real=True)


def orbital_matrix(k):
    """Matrix of l_k = -i (r x grad)_k in the functions x, y, z."""
    i, j = (k + 1) % 3, (k + 2) % 3
    matrix = np.zeros((3, 3), complex)
    for n, f in enumerate(xyz):
        image = -sp.I * (xyz[i] * sp.diff(f, xyz[j])
                         - xyz[j] * sp.diff(f, xyz[i]))
        for m in range(3):
            matrix[m, n] = complex(sp.diff(image, xyz[m]))
    return matrix


pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
l_ops = [np.kron(orbital_matrix(k), np.eye(2)) for k in range(3)]
s_ops = [np.kron(np.eye(3), pauli[k] / 2) for k in range(3)]
ls_terms = [l_ops[k] @ s_ops[k] for k in range(3)]
l_dot_s = sum(ls_terms)
j_z = l_ops[2] + s_ops[2]
jz_values, jz_vectors = np.linalg.eigh(j_z)


def hamiltonian(v_sigma, v_pi, a_par, a_perp=None):
    if a_perp is None:
        a_perp = a_par
    spin_free = np.kron(np.diag([v_pi, v_pi, v_sigma]), np.eye(2))
    return (spin_free + a_par * ls_terms[2]
            + a_perp * (ls_terms[0] + ls_terms[1]))


def omega_levels(matrix, omega):
    """Energies and Sigma weights in one eigenspace of J_z."""
    space = jz_vectors[:, np.abs(jz_values - omega) < 1e-8]
    energies, vectors = np.linalg.eigh(space.conj().T @ matrix @ space)
    full = space @ vectors
    return energies, np.sum(np.abs(full[4:6])**2, axis=0)


# Closed forms, weights, symmetry and ordering, for both signs of a and delta
rng = np.random.default_rng(7)
for trial in range(300):
    vs, vp = rng.uniform(-900, 900, 2)
    a_par, a_perp = rng.uniform(50, 700, 2) * rng.choice([-1, 1])
    if trial % 2 == 0:
        a_perp = a_par
    h6 = hamiltonian(vs, vp, a_par, a_perp)
    assert np.allclose(h6 @ j_z, j_z @ h6, atol=1e-9)
    half, weights = omega_levels(h6, 0.5)
    three = omega_levels(h6, 1.5)[0]
    assert len(half) == 2 and len(three) == 1
    formula = closed_form(vs, vp, a_par, a_perp)
    assert np.allclose([*half, *three, *weights], formula, atol=1e-8)
    assert np.allclose(half, omega_levels(h6, -0.5)[0], atol=1e-8)
    assert np.allclose(three, omega_levels(h6, -1.5)[0], atol=1e-8)
    if trial % 2 == 0:
        d = vs - vp
        product = (half[1] - three[0]) * (half[0] - three[0])
        assert np.isclose(product, -a_par * d, rtol=1e-8, atol=1e-6)
        number_below = int(np.sum(half < three[0]))
        if a_par * d > 0:
            assert number_below == 1
        else:
            assert number_below == (2 if a_par > 0 else 0)

# Matrix elements of l.s between Sigma(1/2), Pi(1/2) and Pi(3/2) states
up, down = np.array([1, 0]), np.array([0, 1])
p_plus = -np.array([1, 1j, 0]) / np.sqrt(2)
p_zero = np.array([0, 0, 1])
states = np.array([np.kron(p_zero, up), np.kron(p_plus, down),
                   np.kron(p_plus, up)]).T
elements = states.conj().T @ l_dot_s @ states
r2 = 1 / np.sqrt(2)
assert np.allclose(elements, [[0, r2, 0], [r2, -0.5, 0], [0, 0, 0.5]])

# An axial potential with many Legendre terms, averaged over p functions
cosine, weight = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(24) / 24
potential = np.exp(0.9 * cosine) + np.sin(2 * cosine)**2
sine = np.sqrt(1 - cosine**2)
direction = np.array([np.outer(sine, np.cos(phi)),
                      np.outer(sine, np.sin(phi)),
                      np.outer(cosine, np.ones(24))])
measure = (weight * potential)[:, None] * (2 * np.pi / 24)
averages = 3 / (4 * np.pi) * np.einsum(
    "iab,jab,ab->ij", direction, direction, measure * np.ones((40, 24)))
v0 = 0.5 * np.sum(weight * potential)
v2 = 2.5 * np.sum(weight * potential * (3 * cosine**2 - 1) / 2)
assert np.allclose(averages, np.diag([v0 - v2 / 5] * 2 + [v0 + 2 * v2 / 5]),
                   atol=1e-12)

# A j-dependent core potential equals an average plus an l.s term
j_squared = sum((l_ops[k] + s_ops[k]) @ (l_ops[k] + s_ops[k])
                for k in range(3))
j2_values, j2_vectors = np.linalg.eigh(j_squared)
is_upper = np.abs(j2_values - 15 / 4) < 1e-8
assert is_upper.sum() == 4
v_upper, v_lower = 1.7, -0.6
by_projectors = (j2_vectors * np.where(is_upper, v_upper, v_lower)
                 ) @ j2_vectors.conj().T
assert np.allclose(by_projectors, (2 * v_upper + v_lower) / 3 * np.eye(6)
                   + 2 / 3 * (v_upper - v_lower) * l_dot_s)

# Limits: the error of a second-order formula must fall eightfold on halving


def weak_field_errors(d, a):
    vs, vp = d, 0.0
    low, high = omega_levels(hamiltonian(vs, vp, a), 0.5)[0]
    e_three = a / 2 + (2 * vs + vp) / 3 + 4 * d**2 / (27 * a)
    e_one = -a + (vs + 2 * vp) / 3 - 4 * d**2 / (27 * a)
    return np.array([high - e_three, low - e_one] if a > 0
                    else [low - e_three, high - e_one])


def strong_field_errors(d, a):
    low, high = omega_levels(hamiltonian(d, 0.0, a), 0.5)[0]
    sigma_like, pi_like = (high, low) if d > 0 else (low, high)
    return np.array([sigma_like - a**2 / (2 * d) - d,
                     pi_like + a / 2 + a**2 / (2 * d)])


for sign in (1, -1):
    ratio = weak_field_errors(8.0, 200.0 * sign) / weak_field_errors(
        4.0, 200.0 * sign)
    assert np.all(np.abs(ratio - 8) < 0.5)
    ratio = strong_field_errors(200.0 * sign, 8.0) / strong_field_errors(
        200.0 * sign, 4.0)
    assert np.all(np.abs(ratio - 8) < 0.5)

# Smallest gap between the two Omega = 1/2 levels


def numerical_gap(d, a):
    return np.ptp(omega_levels(hamiltonian(d, 0.0, a), 0.5)[0])


for a in (200.0, -600.0):
    best = minimize_scalar(numerical_gap, args=(a,), method="bounded",
                           bounds=(-1500, 1500), options={"xatol": 1e-6})
    assert abs(best.x + a / 2) < 1e-2
    assert abs(best.fun - np.sqrt(2) * abs(a)) < 1e-6
    mix = omega_levels(hamiltonian(best.x, 0.0, a), 0.5)[1]
    assert np.allclose(mix, 0.5, atol=1e-4)

# Five electrons in the p shell, treated in Fock space
lowering = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for i in range(6):
    operator = np.eye(1)
    for site in range(6):
        factor = parity if site < i else (
            lowering if site == i else np.eye(2))
        operator = np.kron(operator, factor)
    annihilate.append(operator)
e_sigma, e_pi, zeta = 310.0, -140.0, 420.0
one_body = hamiltonian(e_sigma, e_pi, zeta)
fock = sum(one_body[i, j] * (annihilate[i].T @ annihilate[j])
           for i in range(6) for j in range(6))
count = np.diag(sum(c.T @ c for c in annihilate))
five = np.flatnonzero(np.abs(count - 5) < 1e-8)
hole_levels = np.linalg.eigvalsh(fock[np.ix_(five, five)])
hole_formula = closed_form(e_sigma + 4 * e_pi, 2 * e_sigma + 3 * e_pi, -zeta)
assert np.allclose(hole_levels, np.sort(np.repeat(hole_formula[:3], 2)))

# ---- worked example -------------------------------------------------------
a_so = 200.0
pi_morse = (1000.0, 3.0, 1.2)
sigma_morse = (200.0, 4.5, 1.0)
to_mev = constants.h * constants.c * 100 / constants.e * 1000


def morse(r, parameters):
    depth, r_min, beta = parameters
    return depth * ((1 - np.exp(-beta * (r - r_min)))**2 - 1)


def curves(r):
    return closed_form(morse(r, sigma_morse), morse(r, pi_morse), a_so)


def difference(r):
    return morse(r, sigma_morse) - morse(r, pi_morse)


r_cross = brentq(difference, 4.0, 6.0, xtol=1e-12)
at_cross = np.linalg.eigvalsh(hamiltonian(
    morse(r_cross, sigma_morse), morse(r_cross, pi_morse), a_so))
assert np.ptp(at_cross[2:]) < 1e-6 and at_cross[2] - at_cross[1] > 1

grid = np.linspace(2.5, 9.0, 1301)
grid_levels = []
for r in grid:
    h6 = hamiltonian(morse(r, sigma_morse), morse(r, pi_morse), a_so)
    grid_levels.append([*omega_levels(h6, 0.5)[0], *omega_levels(h6, 1.5)[0]])
grid_minima = np.min(grid_levels, axis=0)

names = ["lower Omega=1/2", "upper Omega=1/2", "Omega=3/2"]
limits = closed_form(0.0, 0.0, a_so)[:3]
bounds = [(2.5, 5.0), (3.6, 7.0), (2.5, 5.0)]
wells = []
for index in range(3):
    found = minimize_scalar(lambda r: curves(r)[index], method="bounded",
                            bounds=bounds[index], options={"xatol": 1e-9})
    # the grid spacing of 0.005 angstrom limits the agreement
    assert abs(found.fun - grid_minima[index]) < 0.02
    wells.append((found.x, found.fun, limits[index] - found.fun))

delta_well = difference(pi_morse[1])
estimate = pi_morse[0] - a_so / 2 + a_so**2 / (2 * delta_well)
# terms of third order in a and the small shift of the minimum are left out
assert abs(wells[0][2] - estimate) < 0.5

print(f"a = {a_so:.0f} cm^-1")
print("Morse V_Pi: D = %.0f cm^-1, R0 = %.1f A, beta = %.1f A^-1" % pi_morse)
print("Morse V_Sigma: D = %.0f cm^-1, R0 = %.1f A, beta = %.1f A^-1"
      % sigma_morse)
print(f"Free atom: j=1/2 at {limits[0]:.1f}, j=3/2 at {limits[2]:.1f} cm^-1")
print(f"Free-atom splitting = {limits[2] - limits[0]:.1f} cm^-1"
      f" = {(limits[2] - limits[0]) * to_mev:.2f} meV")
print(f"Smallest possible Omega=1/2 gap = {np.sqrt(2) * a_so:.1f} cm^-1")
print("Curves, energies in cm^-1; w = Sigma weight of the lower state")
print("R/A    V_Sigma    V_Pi    delta  E_minus   E_3/2   E_plus  w")
for r in (3.0, 3.5, 4.0, 4.5, 5.0, 6.0, 8.0):
    low, high, three, w_low, w_high = curves(r)
    print(f"{r:.1f} {morse(r, sigma_morse):9.1f} {morse(r, pi_morse):8.1f}"
          f" {difference(r):8.1f} {low:8.1f} {three:8.1f} {high:8.1f}"
          f" {w_low:.4f}")
print(f"delta = 0 at R = {r_cross:.4f} A")
low, high, three, w_low, w_high = curves(r_cross)
print(f"  there E_minus = {low:.2f}, E_3/2 = {three:.2f},"
      f" E_plus = {high:.2f} cm^-1")
print(f"  Sigma weights there: lower {w_low:.4f}, upper {w_high:.4f}")
print("Wells, depth from each curve's own asymptote")
for name, (r_min, energy, depth) in zip(names, wells):
    print(f"  {name}: R = {r_min:.4f} A, E = {energy:.2f} cm^-1")
    print(f"    depth = {depth:.2f} cm^-1 = {depth * to_mev:.2f} meV")
print(f"delta at R = {pi_morse[1]:.1f} A: {delta_well:.1f} cm^-1")
print(f"a^2/(2 delta) there = {a_so**2 / (2 * delta_well):.2f} cm^-1")
print(f"Estimated lowest-well depth = {estimate:.2f} cm^-1")
print(f"Depth lost to spin-orbit = {pi_morse[0] - wells[0][2]:.2f} cm^-1")

hole_vs, hole_vp, hole_a = -500.0, -100.0, -600.0
low, high, three, w_low, w_high = closed_form(hole_vs, hole_vp, hole_a)
print(f"Hole case: V_Sigma = {hole_vs:.0f}, V_Pi = {hole_vp:.0f},"
      f" a = {hole_a:.0f} cm^-1")
print(f"  S = {high - low:.1f} cm^-1")
print(f"  E_minus = {low:.1f}, E_3/2 = {three:.1f},"
      f" E_plus = {high:.1f} cm^-1")
print(f"  Sigma weights: lower {w_low:.4f}, upper {w_high:.4f}")
print(f"  free atom: j=3/2 at {hole_a / 2:.1f}, j=1/2 at {-hole_a:.1f} cm^-1")
print("OK")
```

It prints:

```
a = 200 cm^-1
Morse V_Pi: D = 1000 cm^-1, R0 = 3.0 A, beta = 1.2 A^-1
Morse V_Sigma: D = 200 cm^-1, R0 = 4.5 A, beta = 1.0 A^-1
Free atom: j=1/2 at -200.0, j=3/2 at 100.0 cm^-1
Free-atom splitting = 300.0 cm^-1 = 37.20 meV
Smallest possible Omega=1/2 gap = 282.8 cm^-1
Curves, energies in cm^-1; w = Sigma weight of the lower state
R/A    V_Sigma    V_Pi    delta  E_minus   E_3/2   E_plus  w
3.0    2224.4  -1000.0   3224.4  -1106.0   -900.0   2230.4 0.0018
3.5     390.5   -796.4   1186.9   -911.8   -696.4    405.9 0.0117
4.0    -115.8   -511.7    395.8   -649.2   -411.7    -78.3 0.0657
4.5    -200.0   -303.3    103.3   -475.8   -203.3   -127.5 0.2082
5.0    -169.0   -173.2      4.2   -371.8    -73.2    -70.4 0.3272
6.0     -79.3    -53.9    -25.4   -262.9     46.1     29.7 0.3725
8.0     -11.9     -5.0     -6.9   -207.3     95.0     90.5 0.3437
delta = 0 at R = 5.0430 A
  there E_minus = -364.89, E_3/2 = -64.89, E_plus = -64.89 cm^-1
  Sigma weights there: lower 0.3333, upper 0.6667
Wells, depth from each curve's own asymptote
  lower Omega=1/2: R = 3.0040 A, E = -1106.03 cm^-1
    depth = 906.03 cm^-1 = 112.33 meV
  upper Omega=1/2: R = 4.3534 A, E = -132.97 cm^-1
    depth = 232.97 cm^-1 = 28.88 meV
  Omega=3/2: R = 3.0000 A, E = -900.00 cm^-1
    depth = 1000.00 cm^-1 = 123.98 meV
delta at R = 3.0 A: 3224.4 cm^-1
a^2/(2 delta) there = 6.20 cm^-1
Estimated lowest-well depth = 906.20 cm^-1
Depth lost to spin-orbit = 93.97 cm^-1
Hole case: V_Sigma = -500, V_Pi = -100, a = -600 cm^-1
  S = 1100.0 cm^-1
  E_minus = -700.0, E_3/2 = -400.0, E_plus = 400.0 cm^-1
  Sigma weights: lower 0.8182, upper 0.1818
  free atom: j=3/2 at -300.0, j=1/2 at 600.0 cm^-1
OK
```
